# Folded-spectrum search for band-edge states and its conditioning

## Definitions and conventions

Let $H$ be a real symmetric matrix with levels $E_i$ and orthonormal eigenvectors $\psi_i$. It is large and sparse, so products $H\psi$ are cheap while a full diagonalisation is not. The spectrum has a gap. The target is the level $E_c$ at its upper edge, $E_{c2}$ is the next level above, and $E_v$ is the lower edge. Four distances describe the problem:

$$\delta=E_{c2}-E_c,\quad G=E_c-E_v,\quad T=E_{\max}-E_c,\quad B=E_c-E_{\min}.$$

We assume $\delta>0$, $T>\delta$ and $B>G$. If spin makes every level double, $H$ stands for one spin block. The reference energy is $\varepsilon$, and $s=E_c-\varepsilon$ is its distance below the target. The folded matrix and its levels are

$$A=(H-\varepsilon)^2,\qquad \lambda_i=(E_i-\varepsilon)^2,$$

with $\lambda_0$ the smallest folded level, $\lambda_1$ the next and $\lambda_{\max}$ the largest. All vectors $\psi$ have unit norm, and $\langle X\rangle=\langle\psi|X|\psi\rangle$.

## What the minimum is

The band edge lies in the middle of the spectrum of $H$, so minimising $\langle H\rangle$ does not find it. We minimise instead $F=\langle A\rangle$. Expanding the square, then adding and subtracting $\langle H\rangle^2$, gives

$$F=\langle H^2\rangle-2\varepsilon\langle H\rangle+\varepsilon^2=(\langle H\rangle-\varepsilon)^2+\left(\langle H^2\rangle-\langle H\rangle^2\right).$$

The first term pulls the mean energy towards the reference; the second is the energy variance, which vanishes for an eigenstate. With $\psi=\sum_i c_i\psi_i$ and $\sum_i c_i^2=1$,

$$F=\sum_i c_i^2\lambda_i\ \ge\ \lambda_0 .$$

Equality requires that all the weight sit on levels at the smallest distance from $\varepsilon$.

For the minimiser to be $\psi_c$, both neighbours must be farther from $\varepsilon$ than $E_c$ is. Since $E_{c2}-\varepsilon=\delta+s$ and $\varepsilon-E_v=G-s$, the folded separations are

$$(\delta+s)^2-s^2=\delta(\delta+2s),\qquad (G-s)^2-s^2=G(G-2s). \tag{1}$$

Both are positive when $-\delta/2<s<G/2$, that is, when

$$\tfrac12(E_v+E_c)<\varepsilon<\tfrac12(E_c+E_{c2}).$$

A reference in the lower half of the gap therefore finds the valence edge.

At midgap, $s=G/2$, the second separation vanishes and the minimiser is not unique. Take $\psi=\sqrt w\,\psi_c+\sqrt{1-w}\,\psi_v$. Its mean energy differs from $\varepsilon$ by $(w-\frac12)G$ and its variance is $w(1-w)G^2$, so

$$F=\left(w-\tfrac12\right)^2G^2+w(1-w)G^2=\tfrac14G^2$$

for every $w$. A converged $F$ is then no evidence for an eigenstate. The energy spread $G\sqrt{w(1-w)}$ exposes the mixture, and one more vector resolves it:

$$(H-\varepsilon)\psi=\tfrac12G\left(\sqrt w\,\psi_c-\sqrt{1-w}\,\psi_v\right).$$

The relative sign has changed. Unless $w$ is 0 or 1, $\psi$ and $(H-\varepsilon)\psi$ span both edge states, and diagonalising $H$ in this plane separates them. The separation loses accuracy when $w$ is very near 0 or 1, because the two vectors are then almost parallel.

## The condition number of the minimisation

Move away from the minimum along another eigenvector, $\psi(\theta)=\cos\theta\,\psi_0+\sin\theta\,\psi_i$. Then

$$F(\theta)=\lambda_0\cos^2\theta+\lambda_i\sin^2\theta=\lambda_0+(\lambda_i-\lambda_0)\sin^2\theta,$$

and the curvature at $\theta=0$ is $2(\lambda_i-\lambda_0)$. The ratio of the largest to the smallest curvature is the condition number

$$K=\frac{\lambda_{\max}-\lambda_0}{\lambda_1-\lambda_0}. \tag{2}$$

The same calculation started from an eigenvector with $\lambda_i>\lambda_0$ gives a negative curvature towards $\psi_0$. Such states are saddles or, at $\lambda_i=\lambda_{\max}$, maxima, so there are no false local minima, although a run may linger near a saddle.

Gradient descent shows what $K$ costs. The gradient of $F$ on the unit sphere is $2(A-F)\psi$. With its factor 2 absorbed in the step length $t$, the update is $\psi\to\psi-t(A-F)\psi$, followed by normalisation. Near the minimum $F=\lambda_0$ up to terms quadratic in the error, so the unwanted component $c_i$ is multiplied by $1-t(\lambda_i-\lambda_0)$. For $t=1/(\lambda_{\max}-\lambda_0)$ these factors run from 0 to

$$\rho=1-\frac1K. \tag{3}$$

The slowest component needs about $K$ steps to fall by a factor $e$. Equation (3) also turns an observed decay into a measurement, $K=1/(1-\rho)$.

Conjugate directions do better. For a quadratic function, $k$ conjugate-gradient steps multiply the error components by a polynomial of degree $k$ in the curvature. This polynomial equals 1 at zero curvature and is chosen to minimise the function. Comparison with the Chebyshev polynomial $C_k$ scaled to the curvature interval bounds the reduction by $1/C_k(y)$, with $y=(K+1)/(K-1)$. Since $C_k(y)=\cosh(k\eta)$ with $\cosh\eta=y$, and

$$e^{\eta}=y+\sqrt{y^2-1}=\frac{K+1+2\sqrt K}{K-1}=\frac{\sqrt K+1}{\sqrt K-1},$$

the bound is

$$\frac1{C_k(y)}\le2\left(\frac{\sqrt K-1}{\sqrt K+1}\right)^k .$$

For large $K$ the number of steps thus scales as $\sqrt K$. Because $F$ on the sphere is quadratic only near its minimum, this is an estimate for the present problem, not a strict bound.

## The best reference energy

The largest folded level comes from one end of the spectrum. The ends lie at distances $T+s$ and $B-s$ from $\varepsilon$, and subtracting $s^2$ from the squares gives $T(T+2s)$ and $B(B-2s)$. With (1),

$$K(s)=\frac{\max[\,T(T+2s),\ B(B-2s)\,]}{\min[\,\delta(\delta+2s),\ G(G-2s)\,]}. \tag{4}$$

The two entries of the denominator are equal when $2s(G+\delta)=G^2-\delta^2$, that is, at $s_*=(G-\delta)/2$.

For $s<s_*$ the denominator is $\delta(\delta+2s)$, which rises with $s$. The upper end of the spectrum contributes a ratio proportional to

$$\frac{T+2s}{\delta+2s}=1+\frac{T-\delta}{\delta+2s},$$

which falls with $s$. The lower end has a falling numerator over a rising denominator, so it falls too. For $s>s_*$ the denominator is $G(G-2s)$, which falls with $s$. The lower end contributes

$$\frac{B-2s}{G-2s}=1+\frac{B-G}{G-2s},$$

which rises, and the upper end has a rising numerator over a falling denominator. The larger of two falling functions falls, and the larger of two rising functions rises, so $K$ is smallest at $s_*$:

$$\varepsilon_*=E_c-\frac{G-\delta}2=\frac{E_v+E_{c2}}2,\qquad K_*=\frac{\max[\,T(T+G-\delta),\ B(B-G+\delta)\,]}{\delta G}. \tag{5}$$

The best reference is midway between the two competitors of the target. It lies inside the gap if $\delta<G$. The levels in (5) are unknown at the start, and errors in the two directions do not cost equally. The point $\varepsilon_*$ lies $G/2$ below the upper end of the allowed window but only $\delta/2$ above midgap, so for $\delta\ll G$ a rough estimate should err towards the target.

## What folding costs

For comparison, suppose the lower band could be removed and $\langle H\rangle$ minimised in the upper band alone. The curvatures would be proportional to $E_i-E_c$, and the condition number would be $K_{\rm dir}=T/\delta$. Keeping only the first entry of the maximum in (5) gives

$$\frac{K_*}{K_{\rm dir}}\ \ge\ \frac{T+G-\delta}{G}. \tag{6}$$

When $\delta\ll G\ll T$ and $B\approx T$, the penalty is about $T/G$, the band width over the gap.

This differs from squaring the condition number. Squaring holds for linear equations: the condition number of $H-\varepsilon$ is $\max|E_i-\varepsilon|/\min|E_i-\varepsilon|$, and that of $A$ is its square. For the minimisation, squaring appears in a particular limit. If the reference sits on the target, $s=0$, and $\delta<G$, then (4) gives $K=\max(T,B)^2/\delta^2$, which is $K_{\rm dir}^2$ when $T\ge B$. Moving $\varepsilon$ from $\varepsilon_*$ towards the target lowers the minimum of $F$ but makes it harder to reach.

## Algorithm and errors

One step from the current $\psi$ is as follows.

1. Form $\phi=(H-\varepsilon)\psi$. This gives $\langle H\rangle$ and the residual $r=\|H\psi-\langle H\rangle\psi\|$. Stop if $r$ is below the goal.
2. Form the gradient $g=(H-\varepsilon)\phi-F\psi$, with $F=\|\phi\|^2$.
3. Orthonormalise $\psi$, $g$ and the previous search direction, and build the $3\times3$ matrix of $A$ in this basis.
4. Take its lowest eigenvector as the new $\psi$. The part of it outside the old $\psi$ is the next search direction.

If the images of the basis vectors under $H-\varepsilon$ are stored and combined linearly, a step needs two products with $H$: one for $(H-\varepsilon)\phi$ and one for $(H-\varepsilon)g$. Direct minimisation needs one.

The residual bounds the energy error. Let $\mu=\langle H\rangle$, let $E_c$ be the level nearest to $\mu$, and let every other level lie at least $\eta>0$ away from $\mu$. If $\mu>E_c$, put $\beta=\mu+\eta$; if $\mu<E_c$, put $\beta=\mu-\eta$. No level lies strictly between $E_c$ and $\beta$, so $(E_i-E_c)(E_i-\beta)\ge0$ for all $i$, and

$$0\le\langle(H-E_c)(H-\beta)\rangle=r^2+(\mu-E_c)(\mu-\beta).$$

In both cases the last product is $-\eta|\mu-E_c|$, hence

$$|\mu-E_c|\le\frac{r^2}{\eta}. \tag{7}$$

For the vector, $r^2=\sum_ic_i^2(E_i-\mu)^2\ge\eta^2\sum_{i\ne c}c_i^2$, so the norm of the unwanted part is at most $r/\eta$. A small residual certifies closeness to some level, but not that this level is the nearest to $\varepsilon$.

Rounding sets another limit. An unwanted part of norm $\theta$ raises $F$ by at least $(\lambda_1-\lambda_0)\theta^2$, while the rounding error of $F$, if $F$ is taken as the lowest eigenvalue of the $3\times3$ matrix, can reach order $u\lambda_{\max}$, with $u\approx10^{-16}$ in double precision. Such values of $F$ may then resolve $\theta$ only to order $\sqrt{uK}$. The gradient is linear in $\theta$, so a rounding error of the same order in it still resolves $\theta$ to order $uK$. A stopping rule should use the gradient or the residual, not the change in $F$.

## A two-band quantum well

The example is an 8 nm well with gap $E_g=0.75$ eV, between barriers of 0.25 eV for electrons and 0.35 eV for holes. At zero in-plane wave vector, the electron and light-hole amplitudes of one spin block obey

$$H=\begin{pmatrix}E_c(x)+\tau D^{T}D & PD^{T}\\ PD & E_v(x)-\tau DD^{T}\end{pmatrix},\qquad \tau=\frac{\hbar^2}{2m},\quad P^2=\tfrac23E_P\tau .$$

In this matrix $E_c(x)$ and $E_v(x)$ are band-edge profiles, with zero energy at the valence edge of the well. The Kane energy $E_P=25$ eV sets the interband coupling: $\tau=0.0381$ eV nm² gives $P=0.797$ eV nm. The difference matrix $D$, with grid spacing $a$, takes electron values on grid points to hole values halfway between them. A phase $i$ absorbed in the hole amplitude makes $H$ real.

On a plane wave $D$ has magnitude $q=(2/a)\sin(ka/2)$, which rises up to the zone edge, so the grid adds no second low-energy branch. The uniform crystal reduces to a $2\times2$ matrix with diagonal entries $E_g+\tau q^2$ and $-\tau q^2$ and off-diagonal entry $Pq$. Hence

$$E=\tfrac12E_g\pm\sqrt{\left(\tfrac12E_g+\tau q^2\right)^2+P^2q^2}. \tag{8}$$

At small $q$ the upper band is $E_g+(\tau+P^2/E_g)q^2$, so $m/m_c=1+2E_P/(3E_g)=23.2$ and $m_c=0.043\,m$.

With $a=0.25$ nm and a 60 nm box the matrix has dimension 479, small enough for full diagonalisation. The levels are $E_v=-0.0604$, $E_c=0.8033$ and $E_{c2}=0.9349$ eV, and the spectrum runs from $-6.769$ to $7.419$ eV. The ends follow from the barrier material at the largest $q=2/a=8$ nm⁻¹. There $\tau q^2=2.44$ eV and $Pq=6.38$ eV, and the barrier edges at 1.00 and $-0.35$ eV give $0.325\pm\sqrt{3.11^2+6.38^2}$ eV, or about 7.42 and $-6.77$ eV.

The distances are $\delta=0.1316$, $G=0.8637$, $T=6.615$ and $B=7.572$ eV. Equation (5) gives $\varepsilon_*=(-0.0604+0.9349)/2=0.437$ eV, and since the lower end of the spectrum governs,

$$K_*=\frac{7.572\,(7.572-0.8637+0.1316)}{0.1316\times0.8637}\approx456 .$$

The direct value is $6.615/0.1316=50.3$. The penalty is 9.1, against the lower bound 8.5 from (6).

Gradient descent from a random start measures $K$. Its error is the part of $\psi$ orthogonal to the fully diagonalised eigenvector, and its decay between about $10^{-6}$ and $10^{-9}$ gives $\rho$.

| $\varepsilon$ (eV) | $K$ from levels | $K$ from descent |
|---|---:|---:|
| 0.421 | 597 | 597 |
| 0.437 | 456 | 456 |
| 0.703 | 1279 | 1279 |

The first reference is 0.05 eV above midgap and the last 0.10 eV below the target. The minimum is lopsided: $K$ is 1870 at 0.05 eV below $\varepsilon_*$ and 523 at 0.05 eV above it, and 0.07 eV below $\varepsilon_*$ the minimiser is the valence edge. On the target itself, $K$ would be $(7.572/0.1316)^2\approx3300$. At $\varepsilon_*$ the linear-equation condition number is 19.7 for $H-\varepsilon$ and 388 for $A$; the latter is a different quantity from $K_*$.

The conjugate-direction algorithm, stopped at $r<10^{-5}$ eV, took 234 steps on average over three random starts. Direct minimisation took 60 from the same starts. For that comparison the lower-band levels were moved to $E_{\max}$ with known eigenvectors, which is possible here because the matrix is small. The step ratio 3.9 exceeds $\sqrt{K_*/K_{\rm dir}}=3.0$, so the estimate gives the size of the effect and not its exact value. With two products per folded step, the work ratio is about $2\times3.9=7.8$. Another random start took 330 steps, so the count depends noticeably on the start. That run ended with an energy error of $5\times10^{-11}$ eV relative to full diagonalisation; (7) allows $8\times10^{-10}$ eV.

At exact midgap, a run ended with electron weight $w=0.022$ and a spread of $0.864\sqrt{0.022\times0.978}=0.127$ eV. Diagonalisation in the plane of $\psi$ and $(H-\varepsilon)\psi$ then returned both edges, $-0.0604$ and 0.8033 eV.

## Grid spacing, size and preconditioning

By (8), halving $a$ doubles $Pq$ and quadruples $\tau q^2$ at the zone edge. While the spectral ends are far larger than $G$, $\sqrt{K_*}$ grows in proportion to them, by a factor between 2 and 4. With $\varepsilon$ reset to its best value, $K$ rises to 2417, so $\sqrt K$ grows by 2.3; the mean step count grows by 2.0, to 462.

Enlarging the box at fixed spacing is different. The spectral ends are set by $a$, and the levels that define $\delta$ and $G$ are bound in the well. A 3000 nm box gives dimension 23,999 and about 120,000 stored entries, where a dense matrix would need 4.6 GB. One run with the same $\varepsilon$ took 296 steps and gave the same $E_c=0.8033$ eV. In a uniform crystal, by contrast, the level spacing $\delta$ at a parabolic edge shrinks as the inverse square of the box length, and $K_*$ grows accordingly.

The dependence on $a$ can be reduced by preconditioning. Let $h$ be the uniform-crystal matrix measured from $E_g/2$. Its diagonal blocks are $M_1=E_g/2+\tau D^TD$ and $-M_2$, with $M_2=E_g/2+\tau DD^T$. The upper off-diagonal block of $h^2$ is

$$M_1PD^T-PD^TM_2=P\tau\left(D^TDD^T-D^TDD^T\right)=0 .$$

The folded uniform matrix thus splits into $M_1^2+P^2D^TD$ and $M_2^2+P^2DD^T$, both positive definite and banded. Replacing $g$ by $h^{-2}g$ in step 3 rescales the steep directions. The well adds to $h$ a potential that does not grow as $a$ shrinks, so at large $q$ the matrices $A$ and $h^2$ agree to leading order. The mean count falls to 18 steps at 0.25 nm and 17 at 0.125 nm, each step now including one solve with $h^2$.

## The model beside a real well

The parameters are rough values in the regime of InGaAs wells between InP barriers, used for telecom light sources and modulators joined to silicon waveguides. The computed edge separation of 0.864 eV corresponds to 1435 nm. The main omission is the heavy hole, which decouples from this block at zero in-plane wave vector but lies higher than the light hole. A one-band calculation with mass $0.45\,m$ places it at $-0.010$ eV, which reduces the separation by 50 meV and moves the edge to 1524 nm. With it as the lower edge, $K_*$ becomes 487, so the numerical conclusion changes little.

The other effects estimated here are smaller in energy; changes of the gap at high carrier density are not included. Adding a split-off band 0.35 eV below the valence edge, with other parameters fixed, raises $E_c$ by about 10 meV. Most of this comes from the band-edge mass falling to $0.032\,m$; with $E_P$ reduced to 18.6 eV to keep $m_c=0.043\,m$, the shift is about 0.5 meV. A field of 50 kV/cm lowers the separation between the electron and light-hole edges by 1.6 meV; with the one-band heavy hole as the lower edge, the change is about 3.0 meV. These shifts grow roughly as the square of the field, to about 6.5 and 11 meV at 100 kV/cm. A two-dimensional hydrogen estimate with mass $m_c$, an infinitely heavy hole and dielectric constant 14 gives an exciton binding of 12 meV; the finite width of the well and the finite hole mass lower this value. Heating by 50 K, at a rough $-0.35$ meV/K, lowers the gap by about 18 meV. At 300 K the Boltzmann factor of the second electron level relative to the first is 0.006, which at low carrier density is the relative occupation of the two states at zero in-plane wave vector; the populations of the whole subbands also depend on their in-plane masses. The grid error of $E_c$, relative to a calculation with 400 sine and 401 cosine functions, is 0.09 meV, and that of $E_v$ is 0.15 meV; the converged levels are 0.8032 and $-0.0606$ eV, and the edge wavelengths above are unchanged to the digits shown. The solver error, below $10^{-10}$ eV in the run above, is thus negligible beside the grid error, and the grid error beside the model's omissions.
